# Generalised Planck law and the limits of exponential luminescence in semiconductors: test program

```python
# Generalised Planck law for a semiconductor whose quasi-Fermi levels are
# split by mu: photon flux per energy into a hemisphere
#     phi(E) = 2 pi E^2/(h^3 c^2) * a(E,mu) / (exp((E-mu)/kT) - 1),
# a = absorptivity of the EXCITED material, pair-creating (interband) part
# only: free-carrier absorption does not belong in it.  Claims under test: the Bose
# factor follows from the transition rates; phi grows as exp(mu/kT) at weak
# injection; the pole at E = mu is cancelled by the zero of a.
# Energies in eV, lengths in cm.  f_c: electron occupation of upper state,
# hole: 1 - f_v, empty fraction of lower state.  path: internal round trip.
import numpy as np
import mpmath as mp
from functools import lru_cache
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

q = sc.e
T = 300.0
kT = sc.k * T / q
FLUX = 2 * np.pi * q**3 / (sc.h**3 * sc.c**2) * 1e-4  # 1/(cm^2 s eV^3)

# rough GaAs-like parameters
Eg, m_c, m_h = 1.42, 0.067, 0.50
thickness = 1e-4
PATH = 2 * thickness
ALPHA_REF, E_REF = 1e4, 0.05      # alpha0 = ALPHA_REF at Eg + E_REF
n_index, eps_r = 3.6, 12.9
urbach, diff_length, sigma_fc = 0.007, 5e-4, 1e-17


def alpha0(E):
    return ALPHA_REF * np.sqrt(np.maximum(E - Eg, 0) / E_REF)


def absorptivity(depth, R=0.0):
    """Closed form; depth = alpha * path, may be negative (gain)."""
    return -(1 - R) * np.expm1(-depth) / (1 - R * np.exp(-depth))


t_grid = np.linspace(0, 9, 901)


def fermi_half(eta):
    """Normalised Fermi integral of order 1/2."""
    f = t_grid**2 / (1 + np.exp(t_grid**2 - eta))
    return 4 / np.sqrt(np.pi) * f.sum() * (t_grid[1] - t_grid[0])


def band_density(mass):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6


N_c, N_v = band_density(m_c), band_density(m_h)


@lru_cache(maxsize=None)
def levels(mu):
    """Reduced quasi-Fermi levels from neutrality n = p of undoped film."""
    total = (mu - Eg) / kT

    def charge(eta):
        return (np.log(N_c * fermi_half(eta))
                - np.log(N_v * fermi_half(total - eta)))
    eta_c = brentq(charge, total / 2 - 15, total / 2 + 15, xtol=1e-13)
    return eta_c, total - eta_c


def density(mu):
    return N_c * fermi_half(levels(mu)[0])


def occupations(E, mu):
    """f_c and hole for vertical transitions between parabolic bands."""
    eta_c, eta_v = levels(mu)
    x = (E - Eg) / kT
    f_c = 1 / (1 + np.exp(x * m_h / (m_c + m_h) - eta_c))
    hole = 1 / (1 + np.exp(x * m_c / (m_c + m_h) - eta_v))
    return f_c, hole


def emitted_occupation(E, mu, path=PATH, R=0.0):
    f_c, hole = occupations(E, mu)
    depth = alpha0(E) * (1 - hole - f_c) * path
    return absorptivity(depth, R) / np.expm1((E - mu) / kT)


nodes, weights = np.polynomial.legendre.leggauss(500)
y = (nodes + 1) / 2
E_grid = Eg + y**2
dE = y * weights


def total_flux(mu, path=PATH):
    return FLUX * np.sum(dE * E_grid**2
                         * emitted_occupation(E_grid, mu, path))


def frozen_flux(mu):
    """Absorptivity kept at its weak-injection value."""
    a0 = absorptivity(alpha0(E_grid) * PATH)
    return FLUX * np.sum(dE * E_grid**2 * a0 / np.expm1((E_grid - mu) / kT))


def ratio(mu, path=PATH):
    return total_flux(mu, path) / (total_flux(0.0, path) * np.exp(mu / kT))


def frozen_ratio(mu):
    return frozen_flux(mu) / (frozen_flux(0.0) * np.exp(mu / kT))


def slope(mu, step=1e-4):
    return kT * np.log(total_flux(mu + step) / total_flux(mu - step)) / (2 * step)


# ---- Test: photon master equation with many random level pairs ----
rng = np.random.default_rng(3)
E_photon, mu_n, mu_p = 1.45, 1.437, 0.0     # (E - mu)/kT about 0.5
lower = rng.uniform(-0.15, 0.05, 60)
strength = rng.uniform(0.1, 2.0, 60)
upper_occ = 1 / (1 + np.exp((lower + E_photon - mu_n) / kT))
lower_occ = 1 / (1 + np.exp((lower - mu_p) / kT))
W_e = np.sum(strength * upper_occ * (1 - lower_occ))
W_a = np.sum(strength * lower_occ * (1 - upper_occ))
size = 200
number = np.arange(size)
G = np.zeros((size, size))
for k in range(size - 1):
    G[k + 1, k] += W_e * (k + 1)
    G[k, k] -= W_e * (k + 1)
    G[k, k + 1] += W_a * (k + 1)
    G[k + 1, k + 1] -= W_a * (k + 1)
system = G.copy()
system[-1] = 1.0
rhs = np.zeros(size)
rhs[-1] = 1.0
mean_photons = number @ np.linalg.solve(system, rhs)
bose = 1 / np.expm1((E_photon - mu_n + mu_p) / kT)
assert abs(mean_photons / bose - 1) < 1e-8
trial = np.zeros(size)
trial[[2, 7, 11]] = 0.2, 0.5, 0.3
drift = number @ (G @ trial)
assert abs(drift / (-(W_a - W_e) * (number @ trial - bose)) - 1) < 1e-8

# ---- Test: sum of spontaneous emission over passes = a * Bose factor ----
for x_c, x_v, R in [(-0.5, 2.5, 0.32), (-1.5, 0.7, 0.32), (-2.0, 0.2, 0.60)]:
    full_depth = 1.5
    occ_c, occ_h = 1 / (1 + np.exp(x_c)), 1 / (1 + np.exp(x_v))
    depth = full_depth * (1 - occ_h - occ_c)
    one_pass = quad(lambda s: full_depth * occ_c * occ_h
                    * np.exp(-depth * s), 0, 1)[0]
    emitted, returned, inside, feed = 0.0, R, 1 - R, 1.0
    for _ in range(2000):
        emitted += (1 - R) * feed * one_pass
        feed *= R * np.exp(-depth)
        inside *= np.exp(-depth)
        returned += (1 - R) * inside
        inside *= R
    a_balance = 1 - returned
    assert abs(emitted / (a_balance / np.expm1(x_c + x_v)) - 1) < 1e-8
    assert abs(a_balance / absorptivity(depth, R) - 1) < 1e-8

# ---- Test: mode-counting prefactor against Stefan-Boltzmann constant ----
power = FLUX * quad(lambda E: E**3 / np.expm1(E / kT), 1e-9, 60 * kT,
                    epsabs=0, epsrel=1e-10, limit=200)[0] * q * 1e4
assert abs(power / (sc.sigma * T**4) - 1) < 1e-6

# ---- Test: step absorber, logarithmic divergence when a is frozen ----
log_x = np.arange(-25.0, np.log(45.0), 0.002)
x_step = np.exp(log_x)


def step_integral(delta):
    """Integral of E^2 * Bose factor above Eg, delta = (Eg - mu)/kT."""
    f = x_step * (Eg + kT * x_step)**2 / np.expm1(x_step + delta)
    return kT * 0.002 * f.sum()


def step_series(delta):
    z = mp.e**(-delta)
    return float(kT * (Eg**2 * mp.polylog(1, z) + 2 * Eg * kT * mp.polylog(2, z)
                       + 2 * kT**2 * mp.polylog(3, z)))


for delta in (5.0, 1.0, 1e-2):
    assert abs(step_integral(delta) / step_series(delta) - 1) < 1e-5
log_growth = (step_integral(1e-4) - step_integral(1e-3)) / (Eg**2 * kT)
assert abs(log_growth - np.log(10)) < 3e-3

# ---- Test: Fermi integral, exponential regime and its two-sided bound ----
for eta in (-6.0, 0.0, 2.5):
    exact = -float(mp.re(mp.polylog(1.5, -mp.e**eta)))
    assert abs(fermi_half(eta) / exact - 1) < 1e-7
assert abs(ratio(0.90) - 1) < 1e-3 and abs(slope(0.90) - 1) < 1e-3
net = (total_flux(0.02) - total_flux(0.0)) / total_flux(0.0)
assert abs(net / np.expm1(0.02 / kT) - 1) < 1e-6
for R in (0.0, 0.32):
    for mu in (1.10, 1.30, 1.40):
        f_c, hole = occupations(E_grid, mu)
        z = np.exp(-(E_grid - mu) / kT)
        a0 = absorptivity(alpha0(E_grid) * PATH, R)
        value = emitted_occupation(E_grid, mu, PATH, R)
        assert np.all(value >= a0 * z * (1 - f_c) * (1 - hole) * (1 - 1e-9))
        assert np.all(value <= a0 * z / (1 - z) * (1 + 1e-9))
thin_ratio, opaque_ratio = ratio(1.30, 1e-8), ratio(1.30, 1.0)
assert thin_ratio < 1 < opaque_ratio

# ---- Test: finite, positive emission through E = mu in the gain regime ----
mu_gain = 1.46
f_cross = float(occupations(mu_gain, mu_gain)[0])
depth_cross = float(alpha0(mu_gain)) * PATH
limit_value = depth_cross * f_cross * (1 - f_cross)
for R in (0.0, 0.32):
    for shift in (-1e-6, 1e-6):
        near = emitted_occupation(mu_gain + shift, mu_gain, PATH, R)
        assert abs(near / limit_value - 1) < 1e-3
assert np.all(emitted_occupation(E_grid, mu_gain) > 0)

# ---- Worked example ----
print(f"T = {T:.0f} K, kT = {kT*1e3:.3f} meV, gap = {Eg:.2f} eV")
print(f"masses m_c = {m_c}, m_h = {m_h} (free-electron masses)")
print(f"film thickness = {thickness*1e4:.1f} um, round trip = {PATH*1e4:.1f} um")
print(f"alpha0 at gap + {E_REF*1e3:.0f} meV = {ALPHA_REF:.1e} 1/cm")
print(f"N_c = {N_c:.3e}, N_v = {N_v:.3e} 1/cm^3")
J0 = q * total_flux(0.0)
print(f"equilibrium emission current J0 = {J0:.3e} A/cm^2")
E_fine = np.linspace(Eg + 1e-5, Eg + 0.2, 20000)
E_peak = E_fine[np.argmax(E_fine**2 * emitted_occupation(E_fine, 1.10))]
nm = sc.h * sc.c / q * 1e9
print(f"peak of phi(E) at mu = 1.10 eV: {E_peak:.4f} eV = {nm/E_peak:.1f} nm")
print("J = q*flux; ratio = J/(J0 exp(mu/kT)); frozen = same, a fixed")
print("mu(eV) n(1/cm^3) f_c(edge) J(A/cm^2)  ratio  frozen  slope")
for mu in (0.90, 1.00, 1.10, 1.20, 1.30, 1.40, 1.46):
    edge = float(occupations(Eg, mu)[0])
    frozen = f"{frozen_ratio(mu):.4f}" if mu < Eg else "none"
    print(f"{mu:.2f}   {density(mu):.3e} {edge:.3e} {q*total_flux(mu):.3e}"
          f"  {ratio(mu):.4f} {frozen:>6}  {slope(mu):.4f}")
mu_full = brentq(lambda m: ratio(m) - 0.99, 0.8, 1.35)
mu_frozen = brentq(lambda m: frozen_ratio(m) - 1.01, 0.8, 1.41)
print(f"true ratio falls to 0.99 at mu = {mu_full:.3f} eV,"
      f" (gap-mu)/kT = {(Eg-mu_full)/kT:.2f}")
print(f"frozen ratio rises to 1.01 at mu = {mu_frozen:.3f} eV,"
      f" (gap-mu)/kT = {(Eg-mu_frozen)/kT:.2f}")
print(f"ratio at mu = 1.30 eV: thin limit {thin_ratio:.4f},"
      f" opaque limit {opaque_ratio:.4f}")
print(f"step absorber, a = 1: flux integral/(gap^2 kT) gains {log_growth:.4f}")
print("  when (gap-mu)/kT drops from 1e-3 to 1e-4")
print(f"gain regime mu = {mu_gain:.2f} eV, at E = mu: f = {f_cross:.4f}")
print(f"  alpha0*L = {depth_cross:.4f}, emitted occupation = {limit_value:.4f},"
      f" bound = {depth_cross/4:.4f}")
E_gain = np.linspace(Eg, mu_gain, 4001)
fc_g, hole_g = occupations(E_gain, mu_gain)
max_gain = np.max(alpha0(E_gain) * (fc_g + hole_g - 1))
R_bare = ((n_index - 1) / (n_index + 1))**2
print(f"  largest gain = {max_gain:.0f} 1/cm")
print(f"  bare face (index {n_index}): R = {R_bare:.3f}, normal-ray threshold"
      f" gain = {np.log(1/R_bare)/PATH:.0f} 1/cm")

# ---- Size of neglected effects ----
# The rigid-shift factor exp(shift/kT) overstates the flux gain: the screening
# that lowers the gap also weakens the electron-hole attraction, which cancels
# most of the gain at weak injection.
print("Neglected effects (rough estimates):")
for mu in (1.00, 1.10, 1.30):
    n_m3 = density(mu) * 1e6
    debye = np.sqrt(eps_r * sc.epsilon_0 * sc.k * T / (2 * n_m3 * q**2))
    shrink = q / (4 * np.pi * eps_r * sc.epsilon_0 * debye)
    print(f"  mu = {mu:.2f} eV: Debye length {debye*1e9:.1f} nm, gap shift"
          f" {shrink*1e3:.2f} meV, rigid-shift factor (overstates flux gain) {np.exp(shrink/kT):.3f}")
fc_share = sigma_fc * density(1.30) / float(alpha0(Eg + kT))
print(f"  free-carrier/interband absorption at 1.30 eV: {fc_share:.1e}"
      f" (cross-section {sigma_fc:.0e} cm^2)")
E_lin = np.arange(Eg - 0.2, Eg + 1.0, 1e-5)
E_join = Eg + urbach / 2
tail = np.where(E_lin > E_join, alpha0(E_lin),
                alpha0(E_join) * np.exp((E_lin - E_join) / urbach))
boltz = E_lin**2 * np.exp(-(E_lin - Eg) / kT)
tail_factor = (np.sum(boltz * absorptivity(tail * PATH))
               / np.sum(boltz * absorptivity(alpha0(E_lin) * PATH)))
print(f"  Urbach tail ({urbach*1e3:.0f} meV): weak-injection flux factor"
      f" {tail_factor:.3f}")
x_ang, w_ang = np.polynomial.legendre.leggauss(12)
sin2 = (x_ang + 1) / 2
oblique = sum(w / 2 * total_flux(1.10, PATH / np.sqrt(1 - s / n_index**2))
              for s, w in zip(sin2, w_ang)) / total_flux(1.10)
print(f"  oblique internal paths: flux factor {oblique:.4f}")
print(f"  mu drop across film, diffusion length {diff_length*1e4:.0f} um:"
      f" {2*kT*np.log(np.cosh(thickness/diff_length))*1e3:.2f} meV")
spec = dE * E_grid**2 * emitted_occupation(E_grid, 1.10)
E_mean = np.sum(spec * E_grid) / np.sum(spec)
print(f"  heating by 1 K at mu = 1.10 eV, fixed gap: flux"
      f" +{100*(E_mean-1.10)/(kT*T):.1f} %")
print("all tests passed")
```

It prints:

```
T = 300 K, kT = 25.852 meV, gap = 1.42 eV
masses m_c = 0.067, m_h = 0.5 (free-electron masses)
film thickness = 1.0 um, round trip = 2.0 um
alpha0 at gap + 50 meV = 1.0e+04 1/cm
N_c = 4.352e+17, N_v = 8.872e+18 1/cm^3
equilibrium emission current J0 = 7.968e-22 A/cm^2
peak of phi(E) at mu = 1.10 eV: 1.4287 eV = 867.8 nm
J = q*flux; ratio = J/(J0 exp(mu/kT)); frozen = same, a fixed
mu(eV) n(1/cm^3) f_c(edge) J(A/cm^2)  ratio  frozen  slope
0.90   8.424e+13 1.936e-04 1.049e-06  0.9999 1.0000  1.0000
1.00   5.826e+14 1.338e-03 5.017e-05  0.9996 1.0000  0.9998
1.10   4.025e+15 9.193e-03 2.396e-03  0.9975 1.0000  0.9987
1.20   2.756e+16 6.083e-02 1.130e-01  0.9829 1.0001  0.9914
1.30   1.788e+17 3.220e-01 4.907e+00  0.8922 1.0040  0.9458
1.40   9.136e+17 8.120e-01 1.423e+02  0.5405 1.2635  0.7669
1.46   1.944e+18 9.520e-01 7.044e+02  0.2628   none  0.6128
true ratio falls to 0.99 at mu = 1.172 eV, (gap-mu)/kT = 9.59
frozen ratio rises to 1.01 at mu = 1.324 eV, (gap-mu)/kT = 3.72
ratio at mu = 1.30 eV: thin limit 0.8428, opaque limit 1.0048
step absorber, a = 1: flux integral/(gap^2 kT) gains 2.3024
  when (gap-mu)/kT drops from 1e-3 to 1e-4
gain regime mu = 1.46 eV, at E = mu: f = 0.8353
  alpha0*L = 1.7889, emitted occupation = 0.2460, bound = 0.4472
  largest gain = 568 1/cm
  bare face (index 3.6): R = 0.319, normal-ray threshold gain = 5705 1/cm
Neglected effects (rough estimates):
  mu = 1.00 eV: Debye length 125.8 nm, gap shift 0.89 meV, rigid-shift factor (overstates flux gain) 1.035
  mu = 1.10 eV: Debye length 47.8 nm, gap shift 2.33 meV, rigid-shift factor (overstates flux gain) 1.094
  mu = 1.30 eV: Debye length 7.2 nm, gap shift 15.55 meV, rigid-shift factor (overstates flux gain) 1.825
  free-carrier/interband absorption at 1.30 eV: 2.5e-04 (cross-section 1e-17 cm^2)
  Urbach tail (7 meV): weak-injection flux factor 1.168
  oblique internal paths: flux factor 1.0092
  mu drop across film, diffusion length 5 um: 1.03 meV
  heating by 1 K at mu = 1.10 eV, fixed gap: flux +4.6 %
all tests passed
```
